# Inferring boron segregation and diffusivities from dose lost to an oxide

**Question**

Silicon uniformly doped with boron lies under an initially boron-free, hydrogen-rich oxide, 100 nm thick. It is annealed for 3600 s at 950 °C in an inert ambient, so the interface stays put. The readings below are made for this exercise and rounded as data are; the uncertainties are independent standard deviations.

| Quantity | Value | Uncertainty | Unit |
|---|---:|---:|---|
| Initial concentration in silicon, $C_0$ | 1.00 × 10¹⁸ | 2 × 10¹⁶ | cm⁻³ |
| Final silicon-side interface concentration, $C_s$ | 7.2 × 10¹⁷ | 2 × 10¹⁶ | cm⁻³ |
| Final oxide-side interface concentration, $C_o$ | 1.80 × 10¹⁸ | 5 × 10¹⁶ | cm⁻³ |
| Boron dose in the oxide, $Q$ | 1.20 × 10¹² | 4 × 10¹⁰ | cm⁻² |

What are the segregation coefficient $m=C_s/C_o$ and the diffusivities $D_{\rm Si}$ and $D_{\rm ox}$, and how uncertain are they?

**Answer**

Take both diffusivities as constant, both media as semi-infinite, the interface as in local equilibrium, and boron as conserved. Let $x$ and $y$ be the distances from the interface into silicon and oxide. With constant interface concentrations, the diffusion equations and initial conditions give

$$C_{\rm Si}=C_0-(C_0-C_s)\,\mathrm{erfc}\frac{x}{2\sqrt{D_{\rm Si}t}},\qquad
C_{\rm ox}=C_o\,\mathrm{erfc}\frac{y}{2\sqrt{D_{\rm ox}t}}.$$

The flux leaving silicon equals the flux entering the oxide:

$$J=(C_0-C_s)\sqrt{\frac{D_{\rm Si}}{\pi t}}=C_o\sqrt{\frac{D_{\rm ox}}{\pi t}}.$$

Both sides vary as $t^{-1/2}$, so constant interface concentrations are consistent. With $r=\sqrt{D_{\rm ox}/D_{\rm Si}}$ and $C_s=mC_o$, this balance gives $C_o=C_0/(m+r)$. Integrating $J$ from 0 to $t$ gives the lost dose:

$$Q=2C_o\sqrt{\frac{D_{\rm ox}t}{\pi}}
=2C_0\sqrt{\frac{D_{\rm Si}t}{\pi}}\,\frac{r}{m+r}.$$

**Inversion**

The same integral, written once for each side of the interface, separates the diffusivities:

$$m=\frac{C_s}{C_o},\qquad
D_{\rm Si}=\frac{\pi Q^2}{4t(C_0-C_s)^2},\qquad
D_{\rm ox}=\frac{\pi Q^2}{4tC_o^2}.$$

**Errors**

For independent errors, first-order propagation gives

$$\left(\frac{\sigma_m}{m}\right)^2=\left(\frac{\sigma_{C_s}}{C_s}\right)^2+\left(\frac{\sigma_{C_o}}{C_o}\right)^2,$$

$$\left(\frac{\sigma_{D_{\rm Si}}}{D_{\rm Si}}\right)^2=4\left[\left(\frac{\sigma_Q}{Q}\right)^2+\frac{\sigma_{C_0}^2+\sigma_{C_s}^2}{(C_0-C_s)^2}\right],$$

$$\left(\frac{\sigma_{D_{\rm ox}}}{D_{\rm ox}}\right)^2=4\left[\left(\frac{\sigma_Q}{Q}\right)^2+\left(\frac{\sigma_{C_o}}{C_o}\right)^2\right].$$

The factor 4 arises because each diffusivity depends on the square of a ratio of readings.

| Parameter | Inferred value | Relative uncertainty |
|---|---:|---:|
| $m$ | 0.400 | 3.9 % |
| $D_{\rm Si}$ | 4.01 × 10⁻¹⁵ cm²/s | 21 % |
| $D_{\rm ox}$ | 9.70 × 10⁻¹⁷ cm²/s | 8.7 % |

The weak point is $D_{\rm Si}$. It depends on the difference $C_0-C_s$, whose relative uncertainty is 10 %, against 3.3 % for $Q$. Reducing the errors of the two silicon concentrations therefore helps more than reducing the dose error by the same factor.

A calibration factor common to all four readings would cancel from all three parameters, since each depends on ratios of readings.

The inferred oxide profile at the outer surface is 5 × 10⁻³³ of its interface value, which is consistent with treating the oxide as semi-infinite.